# How a Coarse Lattice Misstates Tunnelling Through a Thin Barrier: verification in Python

```python
"""
Result under test: on a three-point finite-difference lattice of spacing a,
the decay constant in a barrier is
    kappa_lat = (2/a) asinh(kappa a/2),   kappa = sqrt(2 m Delta)/hbar,
so the exponential tunnelling factor exp(-2 kappa d) is overestimated by
exp(2 d (kappa - kappa_lat)), about 20 percent for m = 0.2 electron masses,
Delta = 1 eV (barrier top minus electron energy), d = 3 nm, a = 0.25 nm.
Internal units: eV and nm. Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

HBAR2_OVER_2ME = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
K_B = const.k / const.e  # eV/K

mass, height, width, spacing = 0.2, 1.0, 3.0, 0.25
cells = round(width / spacing)


def decay(delta, m=mass):
    return np.sqrt(m * delta / HBAR2_OVER_2ME)


def lattice_decay(delta, a, m=mass):
    return 2 / a * np.arcsinh(decay(delta, m) * a / 2)


def solved_factor(n_cells, delta=height, m=mass):
    """|psi(d)/psi(0)|^2 from the difference equation on a long barrier."""
    a = width / n_cells
    n = 6 * n_cells
    hop = HBAR2_OVER_2ME / (m * a**2)
    bands = np.zeros((3, n))
    bands[0, 1:] = -hop
    bands[1] = 2 * hop + delta
    bands[2, :-1] = -hop
    source = np.zeros(n)
    source[0] = hop  # psi = 1 at the entrance, 0 at the far end
    return solve_banded((1, 1), bands, source)[n_cells - 1]**2


def green_transmission(heights, a, kin_left, kin_right):
    """Transmission through barrier sites joined to two open lattice leads."""
    hop = HBAR2_OVER_2ME / (mass * a**2)
    n = len(heights)
    th_l = np.arccos(1 - kin_left / (2 * hop))
    th_r = np.arccos(1 - kin_right / (2 * hop))
    bands = np.zeros((3, n), complex)
    bands[0, 1:] = -hop
    bands[1] = 2 * hop + np.asarray(heights)
    bands[2, :-1] = -hop
    bands[1, 0] -= hop * np.exp(1j * th_l)
    bands[1, -1] -= hop * np.exp(1j * th_r)
    source = np.zeros(n, complex)
    source[0] = 1
    green = solve_banded((1, 1), bands, source)[-1]
    return 4 * hop**2 * np.sin(th_l) * np.sin(th_r) * abs(green)**2


def matched_transmission(kinetic):
    """Continuum transmission from matching psi and psi' at both interfaces."""
    k, kap = decay(kinetic), decay(height)
    f = np.exp(-kap * width)
    # unknowns: reflected, decaying, growing, transmitted amplitudes
    matrix = np.array([[1, -1, -f, 0],
                       [-1j * k, kap, -kap * f, 0],
                       [0, f, 1, -1],
                       [0, -kap * f, kap, -1j * k]], complex)
    return abs(np.linalg.solve(matrix, [-1, -1j * k, 0, 0])[3])**2


# Main result
kappa = decay(height)
kappa_lat = lattice_decay(height, spacing)
factor = np.exp(-2 * kappa * width)
factor_lat = np.exp(-2 * kappa_lat * width)
over = factor_lat / factor - 1
assert abs(solved_factor(cells) / factor_lat - 1) < 1e-9
assert abs(solved_factor(cells * 32) / factor - 1) < 1e-3  # residual grid error
assert 0.18 < solved_factor(cells) / factor - 1 < 0.22

print("Inputs: mass %.2f m_e, height %.2f eV, width %.2f nm" % (mass, height, width))
print("Spacing %.2f nm, barrier sites %d" % (spacing, cells))
print("Lattice hopping energy: %.4f eV" % (HBAR2_OVER_2ME / (mass * spacing**2)))
print("kappa*a (dimensionless): %.5f" % (kappa * spacing))
print("kappa continuum: %.5f 1/nm = %.6f 1/angstrom" % (kappa, kappa / 10))
print("kappa lattice:   %.5f 1/nm = %.6f 1/angstrom" % (kappa_lat, kappa_lat / 10))
print("Relative error of kappa: %.3f percent" % (100 * (kappa_lat / kappa - 1)))
print("Exponent 2*kappa*d: continuum %.4f, lattice %.4f"
      % (2 * kappa * width, 2 * kappa_lat * width))
print("Exponential factor: continuum %.4e, lattice %.4e" % (factor, factor_lat))
print("Overestimate of exponential factor: %.2f percent" % (100 * over))

# Convergence and the guaranteed spacing
log_errors = []
for n in (6, 12, 24, 48):
    a = width / n
    err = np.log(solved_factor(n) / factor)
    lead = kappa**3 * a**2 * width / 12
    assert 0 < err < lead
    log_errors.append(err)
    print("Spacing %.4f nm: log error %.5f, leading term %.5f, overestimate %.2f percent"
          % (a, err, lead, 100 * np.expm1(err)))
order_ratio = log_errors[-2] / log_errors[-1]
assert abs(order_ratio - 4) < 0.05
print("Log-error ratio on last halving of spacing: %.3f" % order_ratio)
safe_a = np.sqrt(12 * np.log(1.01) / (kappa**3 * width))
safe_n = int(np.ceil(width / safe_a))
safe_error = solved_factor(safe_n) / factor - 1
assert 0 < safe_error < 0.01
print("Spacing bound for 1 percent in the exponential factor: %.4f nm; %d cells give %.3f percent"
      % (safe_a, safe_n, 100 * safe_error))

# Full transmission and its prefactor
kinetic = 0.1
k = decay(kinetic)
t_cont = matched_transmission(kinetic)
t_lat = green_transmission(np.full(cells, height), spacing, kinetic, kinetic)
q = kappa_lat * spacing
theta = np.arccos(1 - (k * spacing)**2 / 2)
closed = 1 / (1 + ((np.cosh(q) - np.cos(theta)) * np.sinh(cells * q)
                   / (np.sin(theta) * np.sinh(q)))**2)
barrier_part = 1 + (kappa * spacing)**2 / 4
lead_part = 1 - (k * spacing)**2 / 4
assert abs(t_lat / closed - 1) < 1e-8
assert abs(t_lat / t_cont / ((1 + over) * barrier_part * lead_part) - 1) < 1e-4
print("Incident kinetic energy for full transmission: %.2f eV" % kinetic)
print("Full transmission: continuum %.4e, lattice %.4e" % (t_cont, t_lat))
print("Prefactor ratios: barrier %.4f, lead %.4f" % (barrier_part, lead_part))
print("Overestimate of full transmission: %.2f percent" % (100 * (t_lat / t_cont - 1)))
for extra in (-1, 1):
    t_wrong = green_transmission(np.full(cells + extra, height), spacing,
                                 kinetic, kinetic)
    assert abs(t_wrong / t_lat / np.exp(-2 * q * extra) - 1) < 1e-4
    print("Barrier of %d sites: transmission times %.4f" % (cells + extra, t_wrong / t_lat))

# Neglected effects, rough inputs for a nonpolar AlGaN barrier in GaN
gap, doping, field = 4.6, 1e19, 2.0  # eV, 1/cm^3, MV/cm
fermi = HBAR2_OVER_2ME / mass * (3 * np.pi**2 * doping * 1e-21)**(2 / 3)
print("Rough inputs: barrier gap %.1f eV, doping %.0e 1/cm3, field %.1f MV/cm"
      % (gap, doping, field))
print("Zero-temperature Fermi energy above band edge at that doping: %.4f eV" % fermi)
cases = [("barrier mass 0.25 m_e", height, 0.25),
         ("mass 10 percent larger along the axis", height, 1.1 * mass),
         ("two-band nonparabolicity", height, mass * (1 - height / gap)),
         ("electron at the Fermi energy", height - fermi, mass)]
for label, delta, m in cases:
    new = np.exp(-2 * width * decay(delta, m))
    new_lat = np.exp(-2 * width * lattice_decay(delta, spacing, m))
    direct = solved_factor(cells, delta, m) / solved_factor(32 * cells, delta, m)
    assert abs(direct / (new_lat / new) - 1) < 1e-3
    print("Effect, %s: factor times %.3f, lattice overestimate %.2f percent"
          % (label, new / factor, 100 * (new_lat / new - 1)))

# Field across the barrier: entrance height kept, exit lowered
slope = field * 0.1  # eV/nm
drop = slope * width
exit_height, exit_kinetic = height - drop, kinetic + drop
action = quad(lambda x: decay(height - slope * x), 0, width)[0]
action_lat = quad(lambda x: lattice_decay(height - slope * x, spacing), 0, width)[0]
field_ratio = np.exp(2 * (action - action_lat))


def tilted_transmission(n):
    a = width / n
    x = (np.arange(n) + 0.5) * a
    return green_transmission(height - slope * x, a, kinetic, exit_kinetic)


t_fine, t_coarse = tilted_transmission(40 * cells), tilted_transmission(cells)
k_out, kap_out = decay(exit_kinetic), decay(exit_height)
wkb = (16 * k * kappa * k_out * kap_out * np.exp(-2 * action)
       / ((k**2 + kappa**2) * (k_out**2 + kap_out**2)))
prefactor_ratio = np.sqrt(barrier_part * lead_part
                          * (1 + (kap_out * spacing)**2 / 4)
                          * (1 - (k_out * spacing)**2 / 4))
assert abs(wkb / t_fine - 1) < 0.20  # slowly-varying-barrier approximation
assert abs(t_coarse / t_fine / (field_ratio * prefactor_ratio) - 1) < 0.03
print("Potential drop across barrier: %.2f eV, or %.3f of the barrier gap"
      % (drop, drop / gap))
print("Effect, field: factor times %.3f, lattice overestimate %.2f percent"
      % (np.exp(-2 * action) / factor, 100 * (field_ratio - 1)))
print("Tilted barrier, full transmission: fine %.4e, coarse %.4e, semiclassical %.4e"
      % (t_fine, t_coarse, wkb))

# Thermal averaging over normal energy, band edge 1 eV below the barrier top
for temperature in (300, 450):
    kt = K_B * temperature

    def average(decay_function):
        def integrand(e):
            # scaled by the zero-energy factor to keep the integral of order one
            return np.exp(-e / kt - 2 * width * decay_function(height - e)) / factor / kt
        return quad(integrand, 0, height, points=[5 * kt, 15 * kt], limit=200)[0]

    mean = average(decay)
    mean_lat = average(lambda delta: lattice_decay(delta, spacing))
    over_barrier = np.exp(-height / kt) / factor
    share = over_barrier / (mean + over_barrier)
    assert mean > 1 and mean_lat > mean
    print("Effect, %d K: factor times %.3f, lattice overestimate %.2f percent"
          % (temperature, mean, 100 * (mean_lat / mean - 1)))
    print("Over-barrier share, prefactor and reflection neglected, at %d K: %.2e" % (temperature, share))

print("done: every assertion held")
```

It prints:

```
Inputs: mass 0.20 m_e, height 1.00 eV, width 3.00 nm
Spacing 0.25 nm, barrier sites 12
Lattice hopping energy: 3.0480 eV
kappa*a (dimensionless): 0.57279
kappa continuum: 2.29115 1/nm = 0.229115 1/angstrom
kappa lattice:   2.26093 1/nm = 0.226093 1/angstrom
Relative error of kappa: -1.319 percent
Exponent 2*kappa*d: continuum 13.7469, lattice 13.5656
Exponential factor: continuum 1.0710e-06, lattice 1.2839e-06
Overestimate of exponential factor: 19.88 percent
Spacing 0.5000 nm: log error 0.65848, leading term 0.75169, overestimate 93.19 percent
Spacing 0.2500 nm: log error 0.18131, leading term 0.18792, overestimate 19.88 percent
Spacing 0.1250 nm: log error 0.04655, leading term 0.04698, overestimate 4.77 percent
Spacing 0.0625 nm: log error 0.01172, leading term 0.01175, overestimate 1.18 percent
Log-error ratio on last halving of spacing: 3.973
Spacing bound for 1 percent in the exponential factor: 0.0575 nm; 53 cells give 0.966 percent
Incident kinetic energy for full transmission: 0.10 eV
Full transmission: continuum 1.4162e-06, lattice 1.8219e-06
Prefactor ratios: barrier 1.0820, lead 0.9918
Overestimate of full transmission: 28.65 percent
Barrier of 11 sites: transmission times 3.0971
Barrier of 13 sites: transmission times 0.3229
Rough inputs: barrier gap 4.6 eV, doping 1e+19 1/cm3, field 2.0 MV/cm
Zero-temperature Fermi energy above band edge at that doping: 0.0846 eV
Effect, barrier mass 0.25 m_e: factor times 0.197, lattice overestimate 28.56 percent
Effect, mass 10 percent larger along the axis: factor times 0.511, lattice overestimate 23.18 percent
Effect, two-band nonparabolicity: factor times 4.883, lattice overestimate 13.48 percent
Effect, electron at the Fermi energy: factor times 1.812, lattice overestimate 17.26 percent
Potential drop across barrier: 0.60 eV, or 0.130 of the barrier gap
Effect, field: factor times 10.347, lattice overestimate 11.58 percent
Tilted barrier, full transmission: fine 2.5226e-05, coarse 2.8860e-05, semiclassical 2.4520e-05
Effect, 300 K: factor times 1.220, lattice overestimate 18.89 percent
Over-barrier share, prefactor and reflection neglected, at 300 K: 1.21e-11
Effect, 450 K: factor times 1.378, lattice overestimate 18.22 percent
Over-barrier share, prefactor and reflection neglected, at 450 K: 4.28e-06
done: every assertion held
```
